# How Reaction Depletion Limits Temperature Changes Inside a Porous Body

**Q.** You are infiltrating a fibre preform with a gas that reacts on the pore walls. The reaction absorbs heat and its rate depends steeply on temperature. How can you say anything about the internal temperature before you know the rate law?

**A.** By comparing two balances that contain the same rate. Let $C$ be the precursor concentration in the pore gas, $T$ the local temperature, and $R$ the moles of precursor consumed per unit volume of body and unit time. Let $H$ be the reaction enthalpy per mole consumed, positive if heat is absorbed. I treat the body as a continuum with effective diffusivity $D$ and conductivity $k$, and take $D$, $k$ and $H$ constant. Gas and solid share one temperature at each point.

The precursor flux is $-D\nabla C$. In a steady state its divergence equals minus the consumption, so

$$-D\nabla^2C=-R\quad\Rightarrow\quad D\nabla^2C=R .$$

The heat flux is $-k\nabla T$. The reaction supplies heat at the rate $-HR$, so

$$-k\nabla^2T=-HR\quad\Rightarrow\quad k\nabla^2T=HR .$$

As a sign check, an endothermic reaction has $HR>0$. Then $T$ has positive curvature, as it must at an internal minimum.

**Q.** Both equations still contain $R$, which may depend on $C$, on $T$ and even on position.

**A.** Multiply the first by $H$ and subtract it from the second:

$$k\nabla^2T-HD\nabla^2C=HR-HR=0 .$$

The coefficients are constant, so they can go inside the Laplacian:

$$\nabla^2\psi=0,\qquad \psi=kT-HDC .$$

No property of $R$ was used. It may be nonlinear, vary from place to place, or depend on the concentration of a by-product. What matters is that one reaction consumes the precursor and absorbs the heat in a fixed proportion.

**Q.** A harmonic function need not be constant. You have not yet related $T$ to $C$.

**A.** The surface conditions do that. Suppose the exposed surface has uniform values $C_s$ and $T_s$. Any remaining surface is sealed to both matter and heat, so the normal derivatives of $C$ and $T$ vanish there. Define

$$w=\psi-\psi_s,\qquad \psi_s=kT_s-HDC_s .$$

Then $\nabla^2w=0$ inside. Integrating $\nabla\cdot(w\nabla w)=|\nabla w|^2+w\nabla^2w$ over the body gives

$$\int|\nabla w|^2\,dV=\oint w\,\frac{\partial w}{\partial n}\,dS .$$

The surface integral is zero, because $w=0$ on the exposed part and $\partial w/\partial n=0$ on the sealed part. An integral of a non-negative quantity vanishes only if the quantity does, so $w$ is uniform. It is zero on the exposed surface and therefore zero throughout. Hence $kT-HDC=kT_s-HDC_s$, or

$$\boxed{T-T_s=\frac{HD}{k}\,(C-C_s)} .$$

If precursor is depleted, $C-C_s<0$: an endothermic reaction cools the interior and an exothermic one heats it. The shape of the body does not enter.

**Q.** Strongly exothermic reactions can have a cold and a hot steady state under identical conditions. Which one does your line describe?

**A.** Both. The derivation assumes that a state is steady, not that it is unique. How far along the line the body goes depends on the kinetics and, where several steady states exist, on the starting state.

A numerical case shows this. The body is L-shaped: a square of unit side with one quarter removed. With $c=C/C_s$ and $t=T/T_s$, the scaled rate is $0.8\,c\,\exp[20(1-1/t)]$, and the line becomes $t=1+0.5(1-c)$. Solving the two balances from different starting fields gave two states:

- In the cold state the lowest $c$ is 0.962 and the highest $t$ is 1.019. The line gives $1+0.5(0.038)=1.019$.
- In the hot state they are 0.0141 and 1.493. The line gives $1+0.5(0.9859)=1.493$.

These values are for a mesh of 32 cells per unit length. With 128 cells the lowest $c$ in the hot state falls from 0.0141 to 0.0131, while the other three values change by less than 0.001.

The same body was also solved with three other rate laws: first order, inhibited by the precursor, and second order with position-dependent activity and one sealed side. The largest departure from the line was $8.9\times10^{-16}$ in $T/T_s$. So small a number reflects the fact that the discretized balances allow the same elimination. It confirms the algebra and the boundary conditions, not the physical model.

**Q.** Now the bound. Why can $C$ not rise above its surface value somewhere inside?

**A.** It cannot if precursor is nowhere produced, $R\ge0$. Let $u=\max(C-C_s,0)$. Multiply $D\nabla^2C=R$ by $u$ and integrate by parts. The surface term vanishes, since $u=0$ on the exposed part and the flux is zero on the sealed part. Where $u>0$ we have $\nabla C=\nabla u$, so

$$-D\int|\nabla u|^2\,dV=\int uR\,dV .$$

The left side cannot be positive and the right side cannot be negative. Both are zero, so $u$ is uniform, and since it vanishes on the exposed surface it vanishes everywhere. Thus $C\le C_s$.

A concentration also satisfies $C\ge0$. A rate law must respect this by switching off when the precursor is gone; a zero-order law continued past that point would not. With $0\le C\le C_s$ the line gives

$$|T-T_s|\le\Delta_{\max},\qquad \Delta_{\max}=\frac{|H|DC_s}{k} .$$

This value is approached when the interior is almost fully depleted.

**Q.** What if the reaction runs backwards?

**A.** The line survives, but the bound is no longer guaranteed. I solved the L-shaped body with scaled rate $200(c-3)$, which produces precursor while $c<3$. The temperature change reached 1.93 times $|H|DC_s/k$. The bound needs $|C-C_s|\le C_s$ everywhere. Net consumption throughout the body guarantees this, but a reversible reaction may satisfy it in other ways.

**Q.** And if one side of the preform is hotter than the other?

**A.** Then the single line is lost, in a definite way. Take the whole surface as exposed and keep $C_s$ uniform, but let the surface temperature vary. Let $T_h$ be the harmonic function that equals the imposed temperature on the surface. The difference $T-T_h-(HD/k)(C-C_s)$ is harmonic and zero on the surface, so it is zero inside:

$$T=T_h+\frac{HD}{k}(C-C_s) .$$

The bound now applies to $T-T_h$. In a test on the L-shaped body, a surface temperature varying linearly with position produced the same linear field as the departure from the original line.

**Q.** Fibre preforms conduct differently along and across the fibres. Does that matter?

**A.** It can matter a great deal. If conductivity and diffusivity are tensors with a common ratio, the elimination still works. If the ratio depends on direction, it does not. For the L-shaped body with isotropic diffusion, first-order kinetics and a conductivity three times larger along one axis, the temperatures scattered about the least-squares straight line by up to 27 % of the temperature range among interior points of the 32-cell mesh. With 128 cells this falls to about 24.5 %, and measured against the full range, surface included, it is about 24 % on both meshes.

A wide, thin plate is simpler. Far from its edges the gradients run through the thickness, so the through-thickness values of $D$ and $k$ apply. Near the edges this argument fails.

**Q.** A bound may be far from the actual change. How do I find where on the line a plate sits?

**A.** There the kinetics are needed. Take a plate of half-thickness $L$, with $z=0$ at the mid-plane and equal conditions on both faces. Let the reaction be first order, $R=k_vC$, and neglect for the moment the effect of the small temperature change on $k_v$. With $\phi^2=k_vL^2/D$, the Thiele modulus squared, the balance reads

$$\frac{d^2C}{dz^2}=\frac{\phi^2}{L^2}C .$$

Its general solution is $A\cosh(\phi z/L)+B\sinh(\phi z/L)$. Symmetry requires $dC/dz=0$ at $z=0$, so $B=0$. The surface value gives $A=C_s/\cosh\phi$. Therefore

$$\frac{C}{C_s}=\frac{\cosh(\phi z/L)}{\cosh\phi} .$$

At the centre this is $1/\cosh\phi$, and the line gives

$$T(0)-T_s=-\frac{HDC_s}{k}\left(1-\frac1{\cosh\phi}\right) .$$

The precursor flux into each face is $D\,dC/dz$ at $z=L$:

$$N_s=\frac{DC_s}{L}\,\phi\tanh\phi .$$

**Q.** Does a faster reaction always give a larger temperature change?

**A.** In this formula it does, but with saturation. For small $\phi$, $1/\cosh\phi\simeq1-\phi^2/2$, so

$$T(0)-T_s\simeq-\frac{HDC_s}{k}\,\frac{k_vL^2}{2D}=-\frac{Hk_vC_sL^2}{2k} .$$

The diffusivity has cancelled: the gas is barely depleted, and the body is a plate with a uniform heat sink. For large $\phi$ the change tends to $-HDC_s/k$. The rate constant and thickness have then dropped out, because the concentration can fall by no more than $C_s$. A faster reaction still draws more heat through each face, in proportion to $\phi$ at fixed $L$, but it absorbs that heat within a depth of order $L/\phi$, so the heat is conducted over a correspondingly shorter distance.

**Q.** Put in numbers for a real process.

**A.** Take silicon carbide infiltration from methyltrichlorosilane in hydrogen,

$$\mathrm{CH_3SiCl_3\rightarrow SiC+3HCl},$$

at 1273 K and 100 Torr, with precursor mole fraction $x_s=0.10$ at the surface. The following are rough typical values, not data for a particular preform: $H=+200$ kJ/mol, $k=2.0$ W/(m K), $L=1.5$ mm, pore radius $r=10$ µm, and porosity over tortuosity 0.20.

The total gas concentration follows from the ideal gas law, and one tenth of it is $C_s=0.1260$ mol/m³. Molecules collide with each other and with the pore walls. The molecular diffusivity is taken as 30 cm²/s. For wall collisions, with molar mass $M=149.5$ g/mol and gas constant $R_g$, the mean speed is $\bar v=\sqrt{8R_gT_s/\pi M}=425$ m/s, and

$$D_K=\tfrac23r\bar v=28.3\ \mathrm{cm^2/s} .$$

Adding the two resistances, an approximation for a dilute precursor, gives

$$D=\frac{0.20}{1/30+1/28.3}=2.91\ \mathrm{cm^2/s} .$$

In SI units this is $2.91\times10^{-4}$ m²/s, so

$$\Delta_{\max}=\frac{(2.00\times10^5)(2.91\times10^{-4})(0.1260)}{2.0}=3.67\ \mathrm K ,$$

or 0.29 % of $T_s$.

**Q.** That is the limit. What is the actual cooling?

**A.** Take a growth rate of 1.0 µm/h on the pore walls at the surface conditions, an internal area of 2000 cm² per cm³, and a SiC molar volume of 12.5 cm³/mol. The growth rate is $2.78\times10^{-10}$ m/s, so the volumetric rate constant is

$$k_v=\frac{(2\times10^5)(2.78\times10^{-10})}{(12.5\times10^{-6})(0.1260)}=35.3\ \mathrm{s^{-1}} .$$

Then

$$\phi=(1.5\times10^{-3})\sqrt{\frac{35.3}{2.91\times10^{-4}}}=0.522 ,$$

and the Thiele formula gives a centre change of $-0.449$ K. The small-$\phi$ estimate gives $-3.67\times0.522^2/2=-0.50$ K, about 11 % larger in magnitude.

The full solution, with a rate activation energy $E=200$ kJ/mol, gives $C/C_s=0.8783$ and a change of $-0.447$ K at the centre. The line agrees: $3.67(0.8783-1)=-0.447$ K. Halfway to the surface the values are 0.9082 and $-0.337$ K. When the rate constant is raised until $\phi=8$, the centre change becomes $-3.67$ K, equal to the limit at the digits shown.

The pore inputs are rough enough to matter. Cylindrical pores of radius 10 µm at a porosity of 0.5 have an internal area of only 1000 cm² per cm³. With that area $\phi=0.37$ and the centre change is $-0.24$ K. Keeping 2000 cm² per cm³ and reducing the radius to 5 µm instead gives a limit of 2.42 K and a centre change of $-0.42$ K.

**Q.** Why does so large an activation energy hardly alter the answer?

**A.** Because the temperature range is small. For an Arrhenius rate constant proportional to $\exp(-E/R_gT)$, a small change $\delta T$ alters it by the fraction $E\,\delta T/(R_gT_s^2)$. At the bound this is 0.054. At the actual centre it is $0.054\times0.447/3.67\simeq0.007$. Cooling therefore lowers the central rate by about 0.7 %, while depletion lowers it by about 12 %. In this example uneven deposition through the thickness comes mainly from depletion.

**Q.** One mole of precursor becomes three moles of gas. Doesn't the outflow oppose diffusion?

**A.** It does, and Fick's law alone omits it. Let each mole consumed yield $g$ extra moles of gas; here $g=2$. If $N$ is the inward precursor flux, the products leave at $(1+g)N$, and the net inward flux is $-gN$. In the molecular regime at uniform pressure, with mole fraction $x$ and total concentration $C_{tot}$,

$$N=DC_{tot}\frac{dx}{dz}-xgN
\quad\Rightarrow\quad
N=\frac{DC_{tot}}{1+gx}\frac{dx}{dz} .$$

In the symmetric plate $dN/dz=R$ and $d(k\,dT/dz)/dz=HR$. Both fluxes vanish at the centre, so $k\,dT/dz=HN$. Integrating from $z$ to $L$,

$$T_s-T=\frac{HDC_{tot}}{kg}\ln\frac{1+gx_s}{1+gx} .$$

At complete depletion, $x=0$, the ratio to the simple result $HDC_{tot}x_s/k$ is

$$\frac{\ln(1+gx_s)}{gx_s}=\frac{\ln1.2}{0.2}=0.912 .$$

The limiting change is thus about 9 % smaller. This factor describes expansion alone, in the molecular regime. The accumulating HCl has a further effect: the precursor diffuses through it more slowly than through hydrogen. Take rough diffusivities of 6.5 cm²/s for precursor in HCl, 30 cm²/s for precursor in hydrogen and 65 cm²/s for HCl in hydrogen. A multicomponent (dusty-gas) calculation with wall collisions and no HCl at the surface then gives a limit of about 2.6 K and an actual centre change of about $-0.42$ K. HCl already present at the surface lowers the limit further, to 2.5 K at a mole fraction of 0.025 and 2.3 K at 0.10, while the centre change stays within 0.01 K. For these inputs 3.67 K is a safe limit, but not a close one. At the actual modulus, including expansion and letting $DC_{tot}$ vary as $T^{0.75}$ changes the centre value from $-0.447$ to $-0.438$ K.

The outflow also needs a pressure gradient. A viscous-flow estimate with viscosity $3\times10^{-5}$ Pa s gives a central pressure rise of 0.64 Torr, small beside 100 Torr. Including wall collisions lowers it to about 0.2 Torr.

**Q.** The preform fills with SiC. How can you call it steady, with constant properties?

**A.** Steadiness is the easier part. With a heat capacity of 2 MJ/(m³ K), the thermal time $L^2\rho c/k$ is 2.2 s, where $\rho c$ denotes that capacity. Filling the pores takes hours: about 2.5 h for a porosity of 0.5 at the initial internal area and growth rate, and 10 h to grow a layer as thick as the stated pore radius. The fields therefore follow the slowly changing pore structure.

Constant properties are a stronger assumption. Suppose $D$ and $k$ vary with depth in the symmetric plate. Subtracting the balances gives

$$\frac{d}{dz}\left(k\frac{dT}{dz}-HD\frac{dC}{dz}\right)=0 .$$

The bracket vanishes at the centre, so $dT/dz=(HD/k)\,dC/dz$ locally. For $R\ge0$, $D\,dC/dz$ is the integral of $R$ from the centre and cannot be negative. Hence

$$|T(0)-T_s|\le |H|\left(\frac Dk\right)_{\max}[C_s-C(0)] .$$

I tried a plate in which, from centre to surface, $D$ falls by half and $k$ rises by half, both quadratically in $z$. The true centre change was 0.58 of the value from the constant-property line using the central $D$ and $k$ and the same concentrations. If densification lowers $D/k$ everywhere, a bound computed from the largest initial ratio remains safe in this plate model.

**Q.** Can I then set the furnace to 1273 K and trust the preform to within 3.67 K?

**A.** No. The bound starts at the preform surface. At steady state the heat entering each face balances the reaction:

$$HN_s=(200\ \mathrm{kJ/mol})(6.10\ \mathrm{mmol\,m^{-2}s^{-1}})=1.22\ \mathrm{kW/m^2} .$$

If this heat arrives by radiation alone, from black walls at $T_f$ to a surface of emissivity $\varepsilon=0.9$, then $\varepsilon\sigma(T_f^4-T_s^4)=HN_s$, where $\sigma$ is the Stefan–Boltzmann constant. The walls must be 2.89 K hotter than the surface. This external difference is more than six times the internal one. Heat conducted through the gas would reduce it.

The precursor has an external drop too. Across a stagnant layer 10 mm thick, the dilute estimate with 30 cm²/s is 16 % of $C_s$. Outgoing HCl hinders the precursor here as well: with the three diffusivities given earlier, a multicomponent calculation raises the drop to about 43 % for a supply free of HCl, and leaves an HCl mole fraction near 0.05 at the surface. The value 0.1260 mol/m³ therefore belongs to the surface, and the supply gas must be richer.

**Q.** Can the two drops be put into one bound?

**A.** Yes, for the plate with equal external films on both faces, so that $C_s$ and $T_s$ remain uniform over the surface. Let $k_c$ be the mass-transfer coefficient, $h$ the heat-transfer coefficient, and $C_b$, $T_b$ the outside values. Then $N_s=k_c(C_b-C_s)$ and $h(T_b-T_s)=HN_s$. Eliminating $N_s$ and adding the internal line,

$$T_b-T=H\left[\frac{k_c}{h}(C_b-C_s)+\frac Dk(C_s-C)\right] .$$

Both concentration differences are non-negative for consumption, and their sum is at most $C_b$. So

$$|T_b-T|\le|H|C_b\max\!\left(\frac{k_c}{h},\frac Dk\right) .$$

Here $k_c=(30\times10^{-4})/(10^{-2})=0.30$ m/s and $h\simeq1220/2.89\simeq420$ W/(m² K). Thus $k_c/h\simeq7\times10^{-4}$ in SI units, against $1.5\times10^{-4}$ for $D/k$. The external film sets this wider limit. In this dilute estimate, with $C_b\simeq1.16C_s$, it is about 21 K, though the present operating point is far below it. Including the drag of outgoing HCl in the film slows the supply of precursor. At the same $C_b$ the limit falls to about 11 K; at the richer supply $C_b\simeq1.43C_s$, which this drag requires to hold the stated surface value, it is about 12 K.

**Q.** How close is all this to an actual infiltration run?

**A.** The temperature, pressure and millimetre scale are in the ordinary regime of this process, but the material inputs are rough. The bound scales as $1/k$: a preform with $k=0.5$ W/(m K) and the other inputs unchanged would have a limit of 14.7 K. Smaller corrections, evaluated at 3.67 K, are thermal diffusion, 0.09 % of the concentration change for a rough factor of 0.3, and the change of reaction enthalpy, 0.09 % for a heat-capacity difference of 50 J/(mol K). The reciprocal of thermal diffusion, heat carried by the diffusing gas, is larger: with the same factor it is $0.3R_gT_s$, or 1.6 % of $H$, per mole of precursor diffusing in. The three moles of HCl diffusing out carry heat the other way; with that factor for them too, the net effect is about 3 % of $H$. Radiation across pores adds about 0.0094 W/(m K) to $k$.

A more basic limitation is chemical. The precursor can decompose in the gas before an intermediate deposits the solid. Let these steps have rates $R_1,R_2$ and enthalpies $H_1,H_2$. With precursor and intermediate labelled 1 and 2,

$$D_1\nabla^2C_1=R_1,\qquad D_2\nabla^2C_2=R_2-R_1 .$$

Substituting $R_2=D_2\nabla^2C_2+R_1$ into $k\nabla^2T=H_1R_1+H_2R_2$ gives

$$k\nabla^2T=(H_1+H_2)D_1\nabla^2C_1+H_2D_2\nabla^2C_2 .$$

With uniform surface values, the earlier argument yields

$$T-T_s=\frac{(H_1+H_2)D_1(C_1-C_{1s})+H_2D_2(C_2-C_{2s})}{k} .$$

Temperature is now linear in two concentrations, and precursor depletion alone no longer fixes it. The single-reaction bound applies when the intermediate's term is negligible. Its size here is unknown without $H_2$ and the intermediate's concentration, so the 3.67 K limit belongs to the one-reaction model. The numerical output below lists the main inputs and results.

## Table of computed values

```
TESTS ON THE L-SHAPED BODY
largest departure from line, T/Ts: 8.9e-16
two states, lowest C/Cs: 0.962 and 0.0141
two states, highest T/Ts: 1.019 and 1.493
anisotropic k (3:1), scatter about best line: 27 %
reversed reaction, change / bound: 1.93
INPUTS (rough typical values)
surface temperature: 1273 K
pressure: 100 Torr; mole fraction: 0.10
reaction enthalpy: +200 kJ/mol
conductivity: 2.0 W/(m K)
half-thickness: 1.5 mm
molar mass of precursor: 149.5 g/mol
molecular diffusivity: 30 cm2/s
pore radius: 10 um
porosity/tortuosity: 0.20
growth rate: 1.0 um/h
SiC molar volume: 12.5 cm3/mol
internal area per volume: 2000 cm2/cm3
activation energy: 200 kJ/mol
RESULTS
surface concentration: 0.1260 mol/m3
mean molecular speed: 425 m/s
Knudsen diffusivity: 28.3 cm2/s
effective diffusivity: 2.91 cm2/s
volumetric rate constant: 35.3 1/s
Thiele modulus: 0.522
bound on internal change: 3.67 K
bound / Ts: 0.29 %
rate sensitivity E*bound/(R Ts^2): 0.054
z/L=0.0: C/Cs=0.8783, T-Ts=-0.447 K
z/L=0.5: C/Cs=0.9082, T-Ts=-0.337 K
centre change, isothermal Thiele formula: -0.449 K
surface flux, full solution: 6.10 mmol/(m2 s)
surface flux, Thiele formula: 6.12 mmol/(m2 s)
heat flux into surface: 1.22 kW/m2
centre change at modulus 8: -3.67 K
NEGLECTED EFFECTS
gas expansion factor at full depletion: 0.912
centre change, expansion and D(T): -0.438 K
uneven D,k: true change / simple line: 0.58
pressure rise at centre (3e-5 Pa s): 0.64 Torr
pore radiation conductivity: 0.0094 W/(m K)
thermal diffusion (factor 0.3): 0.09 %
enthalpy shift (50 J/(mol K)): 0.09 %
thermal time (2 MJ/(m3 K)): 2.2 s
pore closing time: 10 h
furnace minus surface (emissivity 0.9): 2.89 K
external drop / Cs (10 mm layer): 16 %
```
